\section*{Question}

A metal contains $N$ identical ions of valence $Z$ and mass $M$ in a volume $V=N\Omega$. The ions form a Bravais lattice. The valence states are orthogonal to the core states, and the pseudopotential is nonlocal.

(a) Find the effective valence $Z^*$ that enters the electrostatic energy.
(b) Derive the energy--wavenumber characteristic $F(q)$ with self-consistent screening.
(c) Prove that
\begin{equation}
F(q)\to-\frac{2\pi Z^{*2}e^2}{\Omega q^2},\qquad q\to0 .
\label{claim}
\end{equation}
(d) Derive the dynamical matrix.
(e) Show which property of $F$ removes the ionic plasma mode, and state what else gives $\omega\propto q$.
(f) Evaluate the result for a lithium-like model with strong $s$--$p$ nonlocality.

\section*{Conventions and premises}

Gaussian electrostatics is used, so $e^2$ stands for $q_e^2/(4\pi\varepsilon_0)$ in SI units. Electron potential energies are counted, not electric potentials. Plane waves $|\mathbf k\rangle$ are normalised in $V$, and $\varepsilon_k=\hbar^2k^2/2m$. The structure factor of ions at $\mathbf r_l$ is
\begin{equation}
S(\mathbf q)=\frac1N\sum_l e^{-i\mathbf q\cdot\mathbf r_l}.
\end{equation}
A prime on a sum omits the zero wavevector. The premises are as follows.

\textbf{P1.} Cores on different ions do not overlap. They have closed shells and move rigidly with the nuclei.

\textbf{P2.} The zeroth-order valence states are single plane waves made orthogonal to the cores. They fill the sphere $k<k_F$ twice, with $k_F^3=3\pi^2Z/\Omega$.

\textbf{P3.} The electrons follow the ions adiabatically at zero temperature, at fixed volume and in the Hartree approximation.

\textbf{P4.} The energy is taken to second order in the pseudopotential, with principal values at vanishing denominators. The orthogonalisation holes keep their zeroth-order form. The first-order response is that of unit-norm plane waves with energies $\varepsilon_k$.

\textbf{P5.} Apart from its Coulomb tail, the ionic pseudopotential has real, bounded and continuous matrix elements. They are invariant under rotation and under exchange of the two plane waves.

\section*{(a) The effective valence}

Let $P=\sum_{l,c}|c_l\rangle\langle c_l|$ project on the core states of the same spin as the valence electron. The normalised valence state is
\begin{equation}
|\psi_{\mathbf k}\rangle=\frac{(1-P)|\mathbf k\rangle}{\sqrt{1-p_k}},\qquad p_k=\langle\mathbf k|P|\mathbf k\rangle ,
\label{opw}
\end{equation}
because $(1-P)^2=1-P$. By P1 each ion contributes equally to $p_k$, so $p_k$ does not depend on the arrangement of the ions.

Outside the cores, $|\psi_{\mathbf k}|^2$ equals $1/[V(1-p_k)]$. Extend this uniform density through the whole volume. It then holds $1/(1-p_k)$ electrons, although the state holds one. The difference is localised in the cores and amounts to
\begin{equation}
1-\frac1{1-p_k}=-\frac{p_k}{1-p_k}.
\end{equation}
This is the orthogonalisation, or depletion, hole. Summing over both spins and the filled sphere gives the number of missing electrons per ion,
\begin{equation}
N_h=\frac{2}{N}\sum_{k<k_F}\frac{p_k}{1-p_k}.
\label{hole}
\end{equation}
The uniform density contains, per ion,
\begin{equation}
Z^*=\frac2N\sum_{k<k_F}\frac1{1-p_k}=Z+N_h
\label{zstar}
\end{equation}
electrons. The sum over a filled sphere and closed core shells is rotationally invariant, so each hole is spherical. A hole of missing electrons carries the charge $+N_he$. Together with the ionic charge $+Ze$ it forms a compact object of charge $+Z^*e$.

By Gauss's law two such spherical objects that do not overlap interact as point charges. The electrostatic term therefore contains point charges $Z^*e$ in a uniform electron density $Z^*/\Omega$. This system is neutral. Charges $Ze$ in the same uniform density would leave a net charge $-N_he$ per ion.

The Coulomb energy per ion follows from the Fourier coefficients $4\pi e^2/Q^2$:
\begin{equation}
E_{es}=\sum_{\mathbf Q}{}'\,\frac{2\pi Z^{*2}e^2}{\Omega Q^2}|S(\mathbf Q)|^2+\text{const}.
\label{es}
\end{equation}
The constant removes the self-interaction. The zero-wavevector term is absent because of neutrality. The sum is understood as an Ewald limit, made explicit in part (e).

\section*{(b) The energy--wavenumber characteristic}

\textbf{Bare matrix elements.} Let $w^0$ be the pseudopotential of one ion at the origin, including the potential of its hole, and define $w^0_{\mathbf k}(\mathbf q)=N\langle\mathbf k+\mathbf q|w^0|\mathbf k\rangle$. The matrix element for all ions is $S(\mathbf q)w^0_{\mathbf k}(\mathbf q)$. At large distance an electron sees the charge $Z^*e$, so
\begin{equation}
w^0_{\mathbf k}(\mathbf q)=-\frac{aZ^*}{\Omega}+u_{\mathbf k}(\mathbf q),\qquad a=\frac{4\pi e^2}{q^2}.
\label{bare}
\end{equation}
By P5 the nonlocal remainder $u$ stays bounded as $q\to0$.

\textbf{Response average.} For a function $f$ of $\mathbf k$ and $\mathbf q$ define
\begin{equation}
\langle f\rangle=\frac{4}{(2\pi)^3}\,\mathrm P\!\!\int_{k<k_F}\frac{f\,d^3k}{\varepsilon_{|\mathbf k+\mathbf q|}-\varepsilon_k},\qquad \chi=\langle1\rangle .
\label{avg}
\end{equation}
Let $w_{\mathbf k}=w^0_{\mathbf k}+v$ be the screened matrix element, where $v$ is the Hartree potential of the displaced electrons divided by $S(\mathbf q)$. First-order perturbation theory admixes $|\mathbf k+\mathbf q\rangle$ with amplitude $Sw_{\mathbf k}/(\varepsilon_k-\varepsilon_{|\mathbf k+\mathbf q|})$. The density coefficient at $\mathbf q$ receives this amplitude and the conjugate amplitude from $-\mathbf q$. The substitution $\mathbf k\to-\mathbf k$ shows that the two contributions are equal. With two spins,
\begin{equation}
n(\mathbf q)=-S(\mathbf q)\langle w\rangle .
\label{dens}
\end{equation}
Poisson's equation gives $Sv=a\,n$. Hence $v=-a(\langle w^0\rangle+\chi v)$, and
\begin{equation}
v=-\frac{a\langle w^0\rangle}{\epsilon},\qquad \epsilon=1+a\chi .
\label{screen}
\end{equation}

\textbf{Energy.} The sum of the second-order one-electron energies per ion is $-\tfrac12\Omega\sum'|S|^2\langle w^2\rangle$. It counts the Hartree interaction of the displaced electrons twice. One copy, $\tfrac12\Omega|S|^2v^2/a$ for each $\mathbf q$, must be subtracted. Thus $E_{bs}=\sum'|S(\mathbf q)|^2F(q)$ with
\begin{equation}
F(q)=-\frac\Omega2\left[\langle w^2\rangle+\frac{v^2}{a}\right].
\label{Fdef}
\end{equation}
Expand $\langle w^2\rangle=\langle (w^0)^2\rangle+2v\langle w^0\rangle+\chi v^2$. The terms in $v^2$ combine to $v^2\epsilon/a=a\langle w^0\rangle^2/\epsilon$, while the cross term is $-2a\langle w^0\rangle^2/\epsilon$. Therefore
\begin{equation}
F(q)=-\frac\Omega2\left[\langle (w^0)^2\rangle-\frac{a\langle w^0\rangle^2}{\epsilon}\right].
\label{F}
\end{equation}

\section*{(c) The long-wave limit}

Define the normalised characteristic by
\begin{equation}
F_N(q)=-\frac{\Omega q^2}{2\pi Z^{*2}e^2}F(q)=-\frac{2\Omega}{aZ^{*2}}F(q).
\label{FNdef}
\end{equation}
Equation (\ref{bare}) gives the two averages
\begin{align}
\langle w^0\rangle&=-\frac{aZ^*}{\Omega}\chi+\langle u\rangle,\\
\langle (w^0)^2\rangle&=\frac{a^2Z^{*2}}{\Omega^2}\chi-\frac{2aZ^*}{\Omega}\langle u\rangle+\langle u^2\rangle .
\end{align}
Insert them in (\ref{F}) and use $\chi-a\chi^2/\epsilon=\chi/\epsilon$ and $1-a\chi/\epsilon=1/\epsilon$. The result is
\begin{equation}
F_N=\frac{a\chi}{\epsilon}-\frac{2\Omega\langle u\rangle}{Z^*\epsilon}+\frac{\Omega^2}{aZ^{*2}}\left[\langle u^2\rangle-\frac{a\langle u\rangle^2}{\epsilon}\right].
\end{equation}
Since $1-a\chi/\epsilon=1/\epsilon$, the difference from unity contains a complete square:
\begin{equation}
1-F_N(q)=\frac1\epsilon\left(1+\frac{\Omega\langle u\rangle}{Z^*}\right)^2-\frac{\Omega^2q^2}{4\pi e^2Z^{*2}}\langle u^2\rangle .
\label{master}
\end{equation}

It remains to show that the averages have finite limits. Let $f$ be symmetric under exchange of $\mathbf k$ and $\mathbf k+\mathbf q$. Then (\ref{avg}) equals half the same integral over all $\mathbf k$, with the occupation difference $n_{\mathbf k}-n_{\mathbf k+\mathbf q}$ as weight. Put $h=q/2k_F$ and $\mathbf k+\mathbf q/2=k_F(\zeta\hat{\mathbf q}+\boldsymbol\rho)$ with $\boldsymbol\rho\perp\mathbf q$ and $\sigma=\rho^2$. The denominator is $\hbar^2k_Fq\zeta/m$. Both signs of $\zeta$ contribute equally, so for $h<1$
\begin{equation}
\frac{\langle f\rangle}{\chi_0}=\int_0^{1+h}\!\!d\zeta\int_{\sigma_1}^{\sigma_2}\frac{f\,d\sigma}{4h\zeta},\qquad \chi_0=\frac{mk_F}{\pi^2\hbar^2},
\label{strip}
\end{equation}
with $\sigma_2=1-(\zeta-h)^2$ and $\sigma_1=\max[0,1-(\zeta+h)^2]$.

For $\zeta<1-h$ the width $\sigma_2-\sigma_1$ is $4h\zeta$, which cancels the denominator. The remaining strip has length $2h$ and a bounded weight, so its contribution vanishes as $h\to0$. In the first region
\begin{equation}
k^2/k_F^2\ge1-4h\zeta,\qquad |\mathbf k+\mathbf q|^2/k_F^2\le1+4h\zeta ,
\end{equation}
and $k\le k_F\le|\mathbf k+\mathbf q|$. Both wavenumbers tend to $k_F$. By continuity,
\begin{equation}
\chi\to\chi_0,\quad \langle u\rangle\to\chi_0\bar u,\quad \langle u^2\rangle\to\chi_0\bar u^2,
\label{limits}
\end{equation}
where $\bar u$ is the forward matrix element of $u$ at $k_F$. Rotational invariance makes it independent of the direction of $\mathbf k$.

For $f=1$ the integral (\ref{strip}) is elementary:
\begin{equation}
\frac{\chi}{\chi_0}=\frac12+\frac{1-h^2}{4h}\ln\frac{1+h}{1-h}.
\label{lind}
\end{equation}
As $q\to0$, $1/\epsilon\to q^2/(4\pi e^2\chi_0)$. With (\ref{limits}) the terms in $\bar u^2$ cancel in (\ref{master}), and
\begin{equation}
1-F_N(q)=\frac{q^2}{4\pi e^2}\left[\frac1{\chi_0}+\frac{2\Omega\bar u}{Z^*}\right]+o(q^2).
\label{small}
\end{equation}
Hence $F_N(0)=1$, which is the claim (\ref{claim}). The nonlocal part changes the coefficient of $q^2$ but not the limit. The limit also survives if every average is multiplied by one positive constant, because (\ref{master}) still vanishes when $q\to0$.

\section*{(d) The dynamical matrix}

The structure-dependent energy of the crystal is the sum of (\ref{es}) and the band-structure energy:
\begin{equation}
U=N\sum_{\mathbf Q}{}'\,|S(\mathbf Q)|^2\Phi(Q),\quad \Phi(Q)=\frac{2\pi Z^{*2}e^2}{\Omega Q^2}\,[1-F_N(Q)].
\label{U}
\end{equation}
Displace the ions from lattice sites $\mathbf R_l$ by $\mathbf u_l=N^{-1/2}\sum_{\mathbf q}\mathbf A_{\mathbf q}e^{i\mathbf q\cdot\mathbf R_l}$. The phase in $|S|^2$ contains $\mathbf Q\cdot(\mathbf u_l-\mathbf u_{l'})$. Its second-order term is
\begin{equation}
-\tfrac12(\mathbf Q\cdot\mathbf u_l)^2-\tfrac12(\mathbf Q\cdot\mathbf u_{l'})^2+(\mathbf Q\cdot\mathbf u_l)(\mathbf Q\cdot\mathbf u_{l'}).
\end{equation}
In the product term, the lattice sums select $\mathbf Q=\mathbf q+\mathbf G$, where $\mathbf G$ is a reciprocal-lattice vector. In the two squared terms, one free lattice sum selects $\mathbf Q=\mathbf G$. Inversion symmetry removes the first-order energy. The second-order energy is
\begin{equation}
U_2=\sum_{\mathbf q}\Big[\sum_{\mathbf G}\Phi(|\mathbf q+\mathbf G|)\,|(\mathbf q+\mathbf G)\cdot\mathbf A_{\mathbf q}|^2-\sum_{\mathbf G}{}'\Phi(G)\,|\mathbf G\cdot\mathbf A_{\mathbf q}|^2\Big].
\label{U2}
\end{equation}
Comparison with $U_2=\tfrac12M\sum_{\mathbf q}\mathbf A_{\mathbf q}^\dagger D(\mathbf q)\mathbf A_{\mathbf q}$ gives, for $\mathbf K=\mathbf q+\mathbf G$,
\begin{equation}
D_{\alpha\beta}(\mathbf q)=\omega_*^2\Big\{\sum_{\mathbf G}\frac{K_\alpha K_\beta}{K^2}[1-F_N(K)]-\sum_{\mathbf G}{}'\frac{G_\alpha G_\beta}{G^2}[1-F_N(G)]\Big\},
\label{D}
\end{equation}
\begin{equation}
\omega_*^2=\frac{4\pi Z^{*2}e^2}{M\Omega}.
\label{wp}
\end{equation}
The eigenvalues of $D$ are $\omega^2$. Without the band-structure part, $F_N=0$, and the $\mathbf G=0$ term gives the ionic plasma frequency $\omega_*$.

\section*{(e) From plasma mode to sound}

Separate the $\mathbf G=0$ term, with $\hat{\mathbf q}=\mathbf q/q$:
\begin{equation}
D_{\alpha\beta}=\omega_*^2\{\hat q_\alpha\hat q_\beta[1-F_N(q)]+R_{\alpha\beta}(\mathbf q)\}.
\label{split}
\end{equation}
Two further premises are used. The characteristic is twice differentiable at each $|\mathbf G|\neq0$, with convergent sums over $\mathbf G$ for $F_N$ and its first two derivatives. The lattice is stable against long waves, in the sense stated below.

\textbf{The remainder.} Its band-structure part vanishes at $\mathbf q=0$ by subtraction. It is even in $\mathbf q$, since $\mathbf G$ and $-\mathbf G$ occur together. It is therefore of order $q^2$.

For the Coulomb part use the Ewald identity
\begin{equation}
\frac1r=\frac{\operatorname{erf}(\sqrt\eta\,r)}r+\frac{\operatorname{erfc}(\sqrt\eta\,r)}r,\qquad \eta>0 .
\end{equation}
The first piece multiplies each reciprocal term by $e^{-K^2/4\eta}$ and makes the sum converge with all its derivatives. The second piece is a convergent lattice sum weighted by $\cos(\mathbf q\cdot\mathbf R)-1$. Both are even. After removal of $\hat q_\alpha\hat q_\beta$ both are of order $q^2$, because the factor left in the $\mathbf G=0$ term is $e^{-q^2/4\eta}-1$. Hence $R_{\alpha\beta}=O(q^2)$.

\textbf{Necessity.} Suppose that $F_N(0)=1-\delta$. Then $D_{\alpha\beta}\to\omega_*^2\delta\,\hat q_\alpha\hat q_\beta$. The longitudinal eigenvalue tends to $\omega_*^2\delta$, and the two transverse ones tend to zero. A gapless longitudinal branch requires $\delta=0$, that is,
\begin{equation}
F_N(0)=1 .
\label{cond}
\end{equation}

\textbf{Linear dispersion.} By (\ref{small}) the bracket in (\ref{split}) is of order $q^2$. Along a fixed direction $\hat{\mathbf q}$ the limit
\begin{equation}
C_{\alpha\beta}(\hat{\mathbf q})=\lim_{q\to0}D_{\alpha\beta}(q\hat{\mathbf q})/q^2
\end{equation}
exists. Long-wave stability means that $C$ is positive definite. Its eigenvalues $c_j^2$ then give $\omega_j=c_jq+o(q)$ for all three branches. Condition (\ref{cond}) cancels the plasma mode. The quadratic approach to this limit and stability supply $\omega\propto q$.

\textbf{Consistency of the charges.} If $Z$ replaced $Z^*$ in the electrostatic term alone, the longitudinal eigenvalue would tend to
\begin{equation}
\omega^2\to\frac{4\pi e^2}{M\Omega}(Z^2-Z^{*2}).
\label{wrong}
\end{equation}
It is negative for every $N_h>0$.

\section*{(f) Lithium-like model}

Take $Z=1$ and $M=$ 6.94 amu. The atomic volume $\Omega=$ 21 \AA$^3$ is an assumed parameter. The core has one $1s$ orbital $\sqrt{\lambda^3/\pi}\,e^{-\lambda r}$ with an assumed $\lambda=$ 5 \AA$^{-1}$. Its Fourier transform gives
\begin{equation}
p_k=\frac{64\pi\lambda^5}{\Omega(\lambda^2+k^2)^4},\qquad Z^*=3Z\int_0^1\frac{y^2\,dy}{1-p_{yk_F}} .
\end{equation}
The short-range repulsion is assumed to be separable,
\begin{equation}
u_{\mathbf k}(\mathbf q)=\frac{B}{(1+k^2/\lambda^2)^2(1+|\mathbf k+\mathbf q|^2/\lambda^2)^2},
\end{equation}
with an assumed strength $B=$ 3 eV. Its factors do not depend on the directions of the two wavevectors. It therefore acts on $s$ waves and gives zero on $p$ waves, which is the $s$--$p$ nonlocality of the model.

The effective valence is $Z^*=$ 1.073, with $N_h=$ 0.0731 missing electrons per ion. The uncancelled plasma energy is $\hbar\omega_*=$ 77.3 meV. Equations (\ref{master}) and (\ref{strip}) give the second column below, and (\ref{small}) without its remainder gives the third. The last column is $\hbar\omega_0=\hbar\omega_*\sqrt{1-F_N}$, the energy belonging to the $\mathbf G=0$ term alone.

\begin{center}
\begin{tabular}{cccc}
$q/k_F$ & $1-F_N(q)$ & leading term & $\hbar\omega_0$ (meV)\\
\hline
0.02 & 4.55 × 10⁻⁴ & 4.55 × 10⁻⁴ & 1.65\\
0.2 & 0.0445 & 0.0455 & 16.3
\end{tabular}
\end{center}

The wavenumbers differ by a factor 10, and the two values of $\hbar\omega_0$ by a factor 9.89. The plasma energy has been replaced by a contribution that vanishes linearly with $q$.

With the bare valence in the electrostatic term, (\ref{wrong}) gives an imaginary longitudinal frequency of magnitude 28.0 meV$/\hbar$ at $q\to0$. The use of $Z^*$ in both terms removes this instability.